# Circularly polarized absorption and electron spin in GaAs: strengths and conditions

## The question

At the zone centre of GaAs the lowest conduction level, $\Gamma_6$, consists of an s-like orbital $S$ with spin $\uparrow$ or $\downarrow$. The top of the valence band is built from three p-like orbitals $X,Y,Z$, each with two spin states. Spin-orbit coupling splits these six states into a fourfold level $\Gamma_8$ (heavy and light holes) and, lower by $\Delta$, a twofold level $\Gamma_7$ (split-off holes).

Light travels along $+z$, and each absorbed photon carries angular momentum $+\hbar$ along $z$. This is called $\sigma^+$ light here. Its polarization vector is
$$\mathbf e=\frac{\hat{\mathbf x}+i\hat{\mathbf y}}{\sqrt2}.$$

The strength of a transition from $i$ to $f$ is $|\langle f|\mathbf e\cdot\mathbf p|i\rangle|^2$, where $\mathbf p$ is the momentum operator. Neglect the spin-orbit correction to $\mathbf p$ and the admixture of other bands. Spin is counted at the moment of excitation, before any relaxation. Angular momenta $\mathbf L,\mathbf S,\mathbf J$ are in units of $\hbar$.

## Part (a): how many constants?

**Question.** The crystal has point group $T_d$, under which $S$ is invariant and $X,Y,Z$ transform like $x,y,z$. How many independent constants are there among the nine elements $\langle S|p_a|X_j\rangle$?

**Answer.** A matrix element keeps its value when a symmetry operation is applied to both states and the operator together.

A half-turn about $z$ reverses $x$ and $y$ and keeps $z$. It gives $\langle S|p_x|Z\rangle=-\langle S|p_x|Z\rangle$, so this element is zero. A half-turn about $x$ keeps $x$ and reverses $y$, so $\langle S|p_x|Y\rangle=-\langle S|p_x|Y\rangle=0$. The same argument with the axes relabelled removes every off-diagonal element.

The threefold rotation about $[111]$ carries $x\to y\to z\to x$ and makes the three diagonal elements equal. Hence
$$\langle S|p_a|X_j\rangle=P\,\delta_{aj},\qquad P=\langle S|p_x|X\rangle .$$

One constant remains. With the half-turns alone there would be three, and the strengths below would not be fixed by symmetry. All strengths will be given in units of $|P|^2$. Since $\mathbf p$ does not act on spin, every transition preserves the spin component of the state.

## Part (b): the valence states

**Question.** Find the spin-orbit energies, and construct the valence states that contain the orbital $(X-iY)/\sqrt2$.

**Answer.** Spin-orbit coupling has the form $\mathbf A\cdot\mathbf S$, where $\mathbf A$ is an orbital axial vector. It is Hermitian and odd under time reversal, so between the real orbitals $X,Y,Z$ its matrices are imaginary and antisymmetric. The half-turn about $z$ leaves $A_z$ unchanged, which forbids $\langle X|A_z|Z\rangle$ and $\langle Y|A_z|Z\rangle$. Only $\langle X|A_z|Y\rangle$ and its conjugate remain, and the threefold rotation gives $A_x$ and $A_y$ the same constant. These are the matrices of an angular momentum $L=1$, up to a factor. Choosing that factor to make the splitting $\Delta$,
$$H_{so}=\frac{2\Delta}{3}\,\mathbf L\cdot\mathbf S .$$

With $\mathbf J=\mathbf L+\mathbf S$, squaring gives $J^2=L^2+S^2+2\mathbf L\cdot\mathbf S$, so
$$\mathbf L\cdot\mathbf S=\tfrac12\left[j(j+1)-2-\tfrac34\right]=
\begin{cases}\tfrac12,& j=\tfrac32\\ -1,& j=\tfrac12.\end{cases}$$

The four $\Gamma_8$ states lie at $\Delta/3$ and the two $\Gamma_7$ states at $-2\Delta/3$. Their separation is $\Delta$, as required.

The orbitals with definite $L_z$ are
$$|{\pm1}\rangle=\mp\frac{X\pm iY}{\sqrt2},\qquad |0\rangle=Z .$$

The lowest state of the quartet has both components at their minimum:
$$|\tfrac32,-\tfrac32\rangle=|{-1}\rangle{\downarrow}.$$

Apply $J_+=L_++S_+$. On the left the factor is $\sqrt{\tfrac{15}{4}-\tfrac34}=\sqrt3$. On the right, $L_+|{-1}\rangle=\sqrt2\,|0\rangle$ and $S_+{\downarrow}={\uparrow}$. Dividing by $\sqrt3$,
$$|\tfrac32,-\tfrac12\rangle=\sqrt{\tfrac23}\,|0\rangle{\downarrow}+\sqrt{\tfrac13}\,|{-1}\rangle{\uparrow}.$$

The $\Gamma_7$ state with the same $m$ is the orthogonal combination:
$$|\tfrac12,-\tfrac12\rangle=\sqrt{\tfrac13}\,|0\rangle{\downarrow}-\sqrt{\tfrac23}\,|{-1}\rangle{\uparrow}.$$

No state with $m>0$ contains $|{-1}\rangle$, because spin can add at most $\tfrac12$ to $-1$.

## Part (c): the transition strengths

**Question.** Find all nonzero strengths for $\sigma^+$ light. In $\Gamma_8$, call $m=\pm\tfrac32$ heavy and $m=\pm\tfrac12$ light, with $z$ as the quantization axis. What is the heavy-to-light ratio?

**Answer.** From part (a), the orbital amplitudes are
$$\langle S|\mathbf e\cdot\mathbf p|{-1}\rangle=\tfrac12\langle S|(p_x+ip_y)(X-iY)\rangle=\tfrac12\left[P+i(-i)P\right]=P,$$
$$\langle S|\mathbf e\cdot\mathbf p|{+1}\rangle=-\tfrac12\left[P+i(i)P\right]=0,\qquad \langle S|\mathbf e\cdot\mathbf p|0\rangle=0 .$$

Only $|{-1}\rangle$ absorbs: its orbital angular momentum rises from $-1$ to $0$, taking up the photon's $+1$. Each strength is therefore the weight of $|{-1}\rangle$ in the valence state, and the spin attached to it is the final spin.

| Initial state | Final spin | Strength / $\lvert P\rvert^2$ |
|---|---|---|
| heavy, $m=-\tfrac32$ | $\downarrow$ | $1$ |
| light, $m=-\tfrac12$ | $\uparrow$ | $\tfrac13$ |
| split-off, $m=-\tfrac12$ | $\uparrow$ | $\tfrac23$ |

All other strengths vanish. The heavy-to-light ratio is $1:\tfrac13=3:1$.

## Part (d): spin polarization at the zone centre

**Question.** Let $n_\uparrow$ and $n_\downarrow$ be the summed strengths into the two conduction spins, and define
$$s=\frac{n_\uparrow-n_\downarrow}{n_\uparrow+n_\downarrow}.$$
Find $s$ for $\Gamma_8$ alone, for $\Gamma_7$ alone, and for all six valence states with equal weight. What changes for $\sigma^-$ light and for light polarized linearly along $x$?

**Answer.** For $\Gamma_8$, $n_\uparrow=\tfrac13$ and $n_\downarrow=1$, so
$$s_8=\frac{\tfrac13-1}{\tfrac13+1}=\frac{-2/3}{4/3}=-\frac12 .$$

The polarization is 50 percent. The minus sign means that the electron spin points predominantly opposite to the photon's angular momentum, because the strongest transition starts from $m=-\tfrac32$ and ends at $m=-\tfrac12$.

For $\Gamma_7$, $n_\uparrow=\tfrac23$ and $n_\downarrow=0$, so $s_7=+1$. For all six states,
$$n_\uparrow=\tfrac13+\tfrac23=1,\qquad n_\downarrow=1,\qquad s=0 .$$

There is a general reason for this zero. The six states span the whole space of $X,Y,Z$ with spin. In an equal-weight sum they may be replaced by the uncoupled states $|m_l\rangle{\uparrow}$ and $|m_l\rangle{\downarrow}$. There, $|{-1}\rangle{\uparrow}$ and $|{-1}\rangle{\downarrow}$ absorb equally. Light acts on the orbital motion, and, in a crystal with no magnetic or exchange splitting of the spins, it selects a spin only when the spin-orbit splitting allows one part of the six states to be excited with a different weight from the rest.

A half-turn about $x$ turns $\sigma^+$ into $\sigma^-$, reverses $S_z$ and maps each level onto itself. Hence $\sigma^-$ light gives $s_8=+\tfrac12$. The same half-turn leaves light polarized along $x$ unchanged, so for that light $s=-s=0$.

## Part (e): holes away from the zone centre

**Question.** Absorption in a bulk crystal takes place at small but nonzero wave vectors $\mathbf k$ in all directions. There $\Gamma_8$ separates into a heavy and a light doublet whose states depend on the direction of $\mathbf k$, and the two bands have different densities of states. Treat the doublets as unsplit and neglect mixing with $\Gamma_7$. Which results of parts (c) and (d) survive?

**Answer.** Let $\Pi(\mathbf k)$ project onto one doublet, and let $M$ be the matrix of $\mathbf e\cdot\mathbf p$ from the valence states to the two conduction spins. The spin matrix of the excited electrons is
$$G=M\,\Pi(\mathbf k)\,M^\dagger,$$
with $n_\uparrow$ and $n_\downarrow$ on its diagonal.

Wave vectors related by the 24 operations $R$ of $T_d$ have equal band energies and are excited with equal weight. We may therefore replace $\Pi(\mathbf k)$ by its average
$$\bar\Pi=\frac1{24}\sum_R\Pi(R\mathbf k),$$
which commutes with every operation of the group: if $U_R$ represents $R$ on $\Gamma_8$, then $\Pi(R\mathbf k)=U_R\Pi(\mathbf k)U_R^{-1}$, so conjugating $\bar\Pi$ with any $U_R$ only permutes the 24 terms of the sum.

One operation is a quarter-turn about $z$ followed by inversion. Neither factor alone is a symmetry of the crystal, but under their product $X,Y,Z$ transform as $x,y,z$ do, that is by the quarter-turn matrix $e^{-i\pi L_z/2}$ multiplied by $-1$. Spin is unaffected by inversion and undergoes only the quarter-turn $e^{-i\pi S_z/2}$. On $\Gamma_8$ this operation is therefore $-e^{-i\pi J_z/2}$. Its eigenvalues for $m=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$ are all different. An operator commuting with it must be diagonal in $m$, and so it commutes with $J_z$. The corresponding operations about $x$ and $y$ show that $\bar\Pi$ also commutes with $J_x$ and $J_y$, and therefore with $J_+=J_x+iJ_y$.

If $\bar\Pi|m\rangle=a_m|m\rangle$, then $\bar\Pi J_+|m\rangle=J_+\bar\Pi|m\rangle$ requires $a_{m+1}=a_m$. All four eigenvalues are equal. A doublet projector has trace 2, so each eigenvalue is $\tfrac24=\tfrac12$:
$$\bar\Pi=\tfrac12\,\Pi_{\Gamma_8}.$$

Each band thus has half the $\Gamma_8$ strengths, $n_\uparrow=\tfrac16$ and $n_\downarrow=\tfrac12$. Its total strength is $\tfrac23$ and its polarization is $s=-\tfrac12$.

The 50 percent survives for each band separately, so the densities of states of the two bands do not affect it. The 3:1 ratio does not survive: the directional average of the strengths is 1:1. That ratio belongs to holes quantized along the light axis.

The numerical check uses a warped Luttinger model with $\gamma_1=7$, $\gamma_2=2$, $\gamma_3=3$ and takes $\mathbf k\propto(0.3,0.5,0.8)$ as the general direction. Other directions give other values in the second row. The table shows what the averaging does:

| Direction of $\mathbf k$ | Heavy: strength, $s$ | Light: strength, $s$ |
|---|---|---|
| along $z$ | $1.000$, $-100\%$ | $0.333$, $+100\%$ |
| one general direction | $0.782$, $-72.0\%$ | $0.552$, $-18.8\%$ |
| average over related directions | $0.667$, $-50.0\%$ | $0.667$, $-50.0\%$ |

The first row also shows how 50 percent can be exceeded. If the heavy and light states are separated in energy with $z$ as their quantization axis, exciting the heavy states alone gives $|s|=1$ at the band edge. Above the edge, wave vectors with components across $z$ mix the heavy and light states, and $|s|$ falls below 1.

## Part (f): photon energies above the split-off threshold

**Question.** Does $s$ vanish once the photon energy $h\nu$ exceeds $E_g+\Delta$, where $E_g$ is the gap? Use parabolic bands and zone-centre matrix elements. Take the round model parameters $E_g=1.4$ eV and $\Delta=0.3$ eV, roughly the size found in GaAs, with masses $0.07$ (electron), $0.5$ (heavy), $0.08$ (light) and $0.15$ (split-off) in units of the free-electron mass $m_0$. Evaluate $s$ at 1.6, 1.8 and 2.0 eV.

**Answer.** Let $J_h,J_l,J_s$ be the joint densities of states, which count the wave vectors at which each band can absorb the photon. Each of the three bands has total strength $\tfrac23$. The difference $n_\uparrow-n_\downarrow$ is $\tfrac16-\tfrac12=-\tfrac13$ for the heavy and light bands and $+\tfrac23$ for the split-off band. Therefore
$$s=\frac{-\tfrac13(J_h+J_l)+\tfrac23J_s}{\tfrac23(J_h+J_l+J_s)}
=\frac{J_s-\tfrac12(J_h+J_l)}{J_h+J_l+J_s}.$$

This vanishes when $J_s=\tfrac12(J_h+J_l)$, for example when all three densities are equal. That is the equal-weight case of part (d).

For band $i$ with threshold $E_i$, energy conservation reads
$$h\nu=E_i+\frac{\hbar^2k^2}{2\mu_i},\qquad \frac1{\mu_i}=\frac1{m_e}+\frac1{m_i}.$$

The number of wave vectors in a shell is proportional to $k^2\,dk$. Since $d(h\nu)=\hbar^2k\,dk/\mu_i$, the number per unit energy is proportional to $\mu_i k$. With $k\propto\sqrt{\mu_i(h\nu-E_i)}$,
$$J_i\propto\mu_i^{3/2}\sqrt{h\nu-E_i},$$
and $J_i=0$ below threshold. The thresholds are $E_g=1.4$ eV for heavy and light holes and $E_g+\Delta=1.7$ eV for split-off holes.

The heavy-hole reduced mass is $0.07\times0.5/0.57=0.0614$. The light and split-off values, found in the same way, are $0.0373$ and $0.0477$. The densities below are in units of $10^{-3}\,m_0^{3/2}\,\mathrm{eV}^{1/2}$.

| $h\nu$ (eV) | $J_h$ | $J_l$ | $J_s$ | $s$ |
|---|---|---|---|---|
| 1.6 | 6.805 | 3.226 | 0 | $-50\%$ |
| 1.8 | 9.623 | 4.562 | 3.297 | $-22\%$ |
| 2.0 | 11.786 | 5.588 | 5.711 | $-13\%$ |

At 1.8 eV, for instance,
$$s=\frac{3.297-\tfrac12(9.623+4.562)}{9.623+4.562+3.297}=\frac{-3.796}{17.482}=-0.217 .$$

So $s$ does not vanish on crossing the threshold. It starts from $-50$ percent and shrinks in magnitude as split-off transitions gain weight. To see the trend, put $r=J_s/(J_h+J_l)$, which gives
$$s=\frac{r-\tfrac12}{r+1}.$$

This increases with $r$. Above the split-off threshold, $r$ is proportional to $\sqrt{(h\nu-E_g-\Delta)/(h\nu-E_g)}$, which rises towards 1. In this model $s$ therefore rises steadily towards its formal high-energy limit, $-2.4$ percent, and stays negative at every finite photon energy.

The small remainder, sign included, is set by the chosen masses (a split-off mass of $0.2$ turns it into $+1.7$ percent), since in that limit $J_i\propto\mu_i^{3/2}$. Neither this limit nor the tabulated values are predictions for GaAs. Even the $-50$ percent at 1.6 eV rests on neglecting mixing with $\Gamma_7$, which becomes exact only as $h\nu$ approaches the gap. A six-band valence model with the same heavy and light masses, which keeps this mixing, gives about $-48$, $-18$ and $-10$ percent at the three photon energies: the trend is the same, and the values move by a few points. The light-hole kinetic energy in the model is $(h\nu-E_g)\mu_l/m_l$, about $0.09$ eV at 1.6 eV, $0.19$ eV at 1.8 eV and $0.28$ eV at 2.0 eV. The first is already a third of $\Delta$ and the others are comparable to it, so mixing with $\Gamma_7$ is no longer negligible there, the bands are no longer parabolic, and the states no longer keep their zone-centre form. The zero of part (d) is a statement about equally weighted transition strengths, whereas the polarization at a given photon energy also depends on the joint densities of states.

## Computed results

```
Strengths for sigma+ light, units |P|^2
  Gamma7 m=-1/2 -> down: 0.0000
  Gamma7 m=-1/2 -> up: 0.6667
  Gamma7 m=+1/2 -> down: 0.0000
  Gamma7 m=+1/2 -> up: 0.0000
  Gamma8 m=-3/2 -> down: 1.0000
  Gamma8 m=-3/2 -> up: 0.0000
  Gamma8 m=-1/2 -> down: 0.0000
  Gamma8 m=-1/2 -> up: 0.3333
  Gamma8 m=+1/2 -> down: 0.0000
  Gamma8 m=+1/2 -> up: 0.0000
  Gamma8 m=+3/2 -> down: 0.0000
  Gamma8 m=+3/2 -> up: 0.0000
Heavy:light strength ratio: 3.0000
Gamma8: n_up=0.3333, n_down=1.0000 |P|^2, s=-50.0000 percent
Gamma7: n_up=0.6667, n_down=0.0000 |P|^2, s=100.0000 percent
all six: n_up=1.0000, n_down=1.0000 |P|^2, s=0.0000 percent
Gamma8, sigma- light: s = 50.0000 percent
Gamma8, linear light: s = 0.0000 percent
Hole bands at k not zero (strength in |P|^2, s in percent)
  k along z, heavy: strength 1.0000, s -100.0000
  k along z, light: strength 0.3333, s 100.0000
  one general k, heavy: strength 0.7815, s -72.0436
  one general k, light: strength 0.5518, s -18.7805
  average over directions, heavy: strength 0.6667, s -50.0000
  average over directions, light: strength 0.6667, s -50.0000
Model gap 1.4 eV, splitting 0.3 eV
Spin-orbit levels (eV): Gamma8 0.1000 Gamma7 -0.2000
Electron mass (m0): 0.07
Heavy, light, split-off masses (m0): 0.5 0.08 0.15
Reduced masses (m0): 0.0614 0.0373 0.0477
Photon 1.6 eV: J_h, J_l, J_s (m0^1.5 eV^0.5) = 0.006805 0.003226 0.000000
  s formula -50.00, k sum -50.00 percent
Photon 1.8 eV: J_h, J_l, J_s (m0^1.5 eV^0.5) = 0.009623 0.004562 0.003297
  s formula -21.71, k sum -21.71 percent
Photon 2.0 eV: J_h, J_l, J_s (m0^1.5 eV^0.5) = 0.011786 0.005588 0.005711
  s formula -12.89, k sum -12.89 percent
Formal high-energy limit: s = -2.40 percent
Equal joint densities: s = 0.0000 percent
```
